# Why a fluorine-terminated CaF2(111) surface can leave a monolayer's gap clean

## What goes wrong at an unsaturated surface

A dielectric that ends in half-filled orbitals can put electronic levels inside the gap of the channel lying on it. Such levels can trap carriers, pin the Fermi level and scatter. A CaF2(111) surface has \(7.75\times10^{14}\) cells per cm², so a fault in 0.1% of them, with one active level each, already gives \(7.75\times10^{11}\ \mathrm{cm^{-2}}\).

One might expect a strongly bonded solid to leave strongly reactive ends when it is cut. For CaF2(111) the ionic bonding works the other way: it fixes the gap on the ions themselves and fills their shells. This holds for a stoichiometric surface without vacancies, steps or hydroxyl groups, under a monolayer whose own bonds are saturated. Fluorine termination alone is not sufficient.

The model uses formal charges \(+2\) and \(-1\), an unrelaxed lattice and one-electron Hamiltonians. Electrostatic potentials are given as energies of a positive unit charge; an electron's energy has the opposite sign.

## The ionic gap survives the cut

Group the F 2p orbitals into a block \(A\) and the Ca 4s orbitals into a block \(B\), with hopping \(T\) between them:

\[
H=\begin{pmatrix}A&T\\T^\dagger&B\end{pmatrix},\qquad A\le\alpha<\beta\le B .
\]

The inequalities say that all levels of \(A\) alone lie at or below \(\alpha\), and all levels of \(B\) alone at or above \(\beta\). Suppose \(H\) had a level \(E\) between \(\alpha\) and \(\beta\), with components \(x\) on F and \(y\) on Ca. The first row gives \((A-E)x+Ty=0\). Since \(A-E\) is negative, it can be inverted, so \(x=-(A-E)^{-1}Ty\). The second row becomes

\[
\left[(B-E)-T^\dagger(A-E)^{-1}T\right]y=0 .
\]

Here \(B-E\) is positive, and so is \(-(A-E)^{-1}\). The bracket is therefore positive, which forces \(y=0\) and then \(x=0\). No level lies in \((\alpha,\beta)\), however large \(T\) is. If \(T\) is turned on gradually from zero, no level can cross the interval, so the number of levels below it stays equal to the number of F 2p orbitals.

Cutting the crystal removes orbitals. The highest level of \(A\) is the maximum of \(\langle x|A|x\rangle\) over normalized \(x\). Fewer orbitals mean fewer trial vectors, so the maximum cannot rise; likewise the minimum of \(B\) cannot fall. With the hops left as in the bulk, a cut can narrow the interval only by changing the site energies. Relaxation that alters the F–F or Ca–Ca hops can also narrow it, and the argument says nothing about states outside this F 2p and Ca 4s basis, such as those spilling into the vacuum.

A gap made by hopping lacks this protection. Take a chain with equal site energies, set to zero, and alternating hops \(w=1\) eV and \(t=3\) eV. As a ring it has a 4 eV gap. Cut it through a strong bond, so that the end begins with a weak one. At \(E=0\) the equation on site 2 reads \(w\psi_1+t\psi_3=0\), so \(\psi_3=-\psi_1/3\): a state decays inward from the end, at midgap. Diagonalizing 40 sites puts it within \(10^{-9}\) eV of midgap. This is a dangling bond.

## Counting electrons

Neutral F brings five 2p electrons and neutral Ca two 4s electrons. The levels below the gap hold \(6N_F\) electrons, counting spin. The number left over is

\[
5N_F+2N_{Ca}-6N_F=2N_{Ca}-N_F .
\]

It vanishes for a stack of complete F–Ca–F trilayers. Removing one F per surface cell leaves one electron too many for the F band; adding one F leaves one hole in it. With the site energies held fixed, the extra electron enters the upper band. At a real isolated vacancy, the potential of the missing ion can pull a level out of that band into the gap, where the electron is trapped. The surface with extra F is also fluorine-terminated, yet it is not inert.

This was tested on a slab of four trilayers, with the Ca level 15 eV above the F level, an s–p hop of 1.5 eV, F–F hops of 0.4 eV (σ) and \(-0.1\) eV (π), and a Ca–Ca hop of \(-0.15\) eV. The leftovers per surface cell were 0, \(+1\) and \(-1\) for the ideal, F-poor and F-rich surfaces. Apart from the shifts of the ideal surface, the site energies were held fixed in this comparison. A real surface with a whole charged plane would lower its energy by reconstructing or by exchanging charge with the channel.

## Where the ionic energy sits

The site energies change at the surface because half the crystal is missing. To find how much, resolve the charge of each ion plane into lateral harmonics. Away from the plane, Laplace's equation makes a harmonic of wavevector \(\mathbf G\) decay as \(e^{-G|z|}\). At the plane, the jump in slope, \(-2GV_G\), must equal \(-4\pi K\) times the charge harmonic. For one ion of charge \(q\) per cell of area \(A_c\), placed at the lateral origin,

\[
V_G(z)=\frac{2\pi Kq}{A_cG}\,e^{-G|z|},\qquad K=\frac{e^2}{4\pi\varepsilon_0}=1.44\ \mathrm{eV\,nm}.
\]

The laterally averaged potential of a charged plane is \(-(2\pi K/A_c)\,q|z|\). Above a trilayer with Ca at \(z=0\) and F at \(\pm h\), the sum is proportional to \(2z-(z-h)-(z+h)=0\). A complete trilayer thus has no average potential outside, and what remains decays exponentially.

The consequence is visible in the energies. The Madelung energy is \(-30.69\) eV per CaF2, and an Ewald sum and a direct sum over neutral cubic units agree on it. The electrostatic attraction between the two half crystals is only 1.74 eV per surface cell, or 5.7% of that magnitude. The cut passes between trilayers and leaves most of the ionic binding intact. The 1.74 eV, equal to 2.16 J/m² for the pair of new surfaces, omits short-range repulsion and relaxation, so it is not a predicted cleavage energy.

The missing half had supplied \(+1.09\) eV of potential at the outer F site and \(-0.32\) eV at the outer Ca site. Losing it raises the F electron level by 1.09 eV and lowers the Ca level by 0.32 eV. In the bulk model the blocks \(A\) and \(B\) alone are separated by 12 eV, and the gap with hopping between them is also 12 eV. The theorem therefore guarantees for the slab at least

\[
12-1.09-0.32=10.59\ \mathrm{eV}.
\]

The computed gap of the four-trilayer slab is 11.95 eV. Confinement raises this value: it falls to 11.87, 11.84 and 11.82 eV for 8, 16 and 32 trilayers, where the valence edge lies about 0.18 eV above the bulk one. The guarantee is a cautious one: it adds the largest site shifts to the bulk band edges, as if every ion were shifted as much as the outermost ones.

## The field that reaches the monolayer

Let \(s\) be the height above the outer F plane, \(d\) the trilayer spacing and \(a_s\) the surface lattice constant. The shortest wavevector is \(G=4\pi/(\sqrt3a_s)\). Successive ion planes are displaced laterally, which gives phases built from \(\varphi=2\pi/3\). With heights measured from the outer F plane and lateral phases from the top Ca, the top trilayer contributes \(-e^{-i\varphi}\) from the upper F, \(2e^{-Gd/4}\) from Ca and \(-e^{i\varphi-Gd/2}\) from the lower F. Each deeper trilayer repeats this with a further factor \(e^{i\varphi-Gd}\). Summing the geometric series gives

\[
C=\frac{2e^{-Gd/4}-e^{-i\varphi}-e^{i\varphi-Gd/2}}{1-e^{i\varphi-Gd}} .
\]

Three of the six shortest wavevectors have this amplitude and three have its complex conjugate. Their squared magnitudes add, so to leading order the root-mean-square (rms) ripple is

\[
V_{\rm rms}(s)=\sqrt6\,\frac{2\pi K}{A_cG}\,|C|\,e^{-Gs}.
\]

For a MoS2-like layer, take rough heights of 0.30 nm for the lower S plane and 0.456 nm for the Mo plane. With \(A_c=0.1291\) nm², \(G=18.79\) nm⁻¹ and \(d=0.3152\) nm, the prefactor \(2\pi K/(A_cG)\) is 3.73 eV and \(|C|=1.28\). At the S plane,

\[
V_{\rm rms}=2.449\times3.73\times1.28\times e^{-5.64}\ \mathrm{eV}\approx42\ \mathrm{meV}.
\]

At the Mo plane it is 2.2 meV, against a thermal energy of 26 meV at 300 K. A direct sum over the ions gives the same values, 41.6 and 2.22 meV. The decay is steep: bringing the layer 0.05 nm closer raises the Mo-plane value to 5.7 meV. These are values for rigid point ions. The outer F sits in an uncompensated field of about 20 V/nm, and a rough polarizability of 1 Å³, with short-range forces ignored, lowers the ripple by about 16%, to 35 and 1.9 meV.

## Why no bond forms, and what weak coupling does

Consider two orbitals with energies \(e_a,e_b\), overlap \(\eta\) and coupling \(h\). Their levels satisfy \((e_a-E)(e_b-E)-(h-\eta E)^2=0\), or

\[
(1-\eta^2)E^2-(e_a+e_b-2h\eta)E+e_ae_b-h^2=0 .
\]

The sum of the roots is \((e_a+e_b-2h\eta)/(1-\eta^2)\). If both orbitals are filled, each root holds two electrons, and the energy changes by

\[
\Delta E=2\left[\frac{e_a+e_b-2h\eta}{1-\eta^2}-(e_a+e_b)\right]
=-\frac{4\eta b}{1-\eta^2},\qquad b=h-\frac{\eta(e_a+e_b)}2 .
\]

For \(\eta=0.05\) and \(b=-0.30\) eV this is \(+0.060\) eV, a repulsion, as it is whenever \(\eta\) and \(b\) have opposite signs. With the same \(\eta\) and \(b\), a filled orbital at 0 and a half-filled one at 1 eV gain 0.039 eV. That gain needs nearby levels: at a separation of 3 eV the repulsion wins here too. Closed F shells facing closed S shells therefore gain nothing from pairing. There are no bonds to match across the interface, so the two lattices need not fit. Adhesion is left mainly to dispersion forces.

Some mixing remains, including that of filled S orbitals with empty Ca orbitals. Let \(M\) and \(D\) be the monolayer and dielectric Hamiltonians and \(V\) their coupling, of norm \(v\). For a level \(E\) outside the spectrum of \(D\), eliminating the dielectric component gives

\[
(M-E)x=V(D-E)^{-1}V^\dagger x .
\]

The left side has length at least \(\mathrm{dist}(E,M)\,\|x\|\), and the right side at most \(v^2\|x\|/\mathrm{dist}(E,D)\), where dist is the distance from \(E\) to the nearest level. Hence

\[
\mathrm{dist}(E,M)\;\mathrm{dist}(E,D)\le v^2 .
\]

Take rough gaps of 12 eV for CaF2 and 2.2 eV for the monolayer, with band offsets of 6.5 eV (valence) and 3.3 eV (conduction). Subtracting the full surface shifts leaves 5.41 and 2.98 eV. Any energy in the monolayer gap is then at least 2.98 eV from a dielectric level. For an assumed \(v=0.3\) eV, a level can enter the gap by no more than

\[
\frac{0.3^2}{2.98}\ \mathrm{eV}\approx30\ \mathrm{meV}.
\]

The same bound holds while \(V\) is turned on from zero, so no level crosses midgap and the electron count is preserved. With the whole coupling concentrated on the band-edge states, diagonalization gives a gap of 2.153 eV, a loss of 47 meV from both edges together.

Weak coupling does not remove a defect level that is already there. A perturbation of norm \(v\) moves each level by at most \(v\), so a level 1.1 eV from both edges stays in the gap when \(v=0.3\) eV. In the test, with a random coupling spread over many levels on both sides, it remained at 1.1 eV. The same norm concentrated on one band-edge state would move it by about 0.08 eV, still well inside the gap.

## Real interfaces and what to control

The lattice constant, gaps and offsets are rough values for CaF2 and MoS2; the hops and \(v\) are chosen round numbers. Real devices depart from the ideal static plane in several ways:

- **Charged vacancies.** A singly charged F vacancy gives about \(2K/[(1+6.8)\times0.456\ \mathrm{nm}]=0.81\) eV at the Mo plane. This uses the rough static permittivity 6.8 and ignores screening by the monolayer, which reduces it. With screening by the monolayer ignored, it is hundreds of times the static ripple.
- **Thermal motion.** An F ion with a rough 30 meV vibration quantum moves by 0.0084 nm rms at 300 K. The resulting dipole gives about 58 meV at the Mo plane directly above it, unscreened, and 134 meV at the S plane. Uncorrelated vertical displacements of the whole outer F plane give about 93 meV rms at the Mo plane, falling roughly as the inverse height. Displacements that differ from ion to ion break the lateral periodicity, so their combined field does not share the steep exponential decay of the static ripple. A clean gap therefore does not imply weak phonon scattering.
- **Relaxation and gate field.** A rigid 0.002 nm shift of the F plane changes the band alignment by up to 0.28 eV. A gate field of 3 MV/cm in CaF2 drops at most about 0.61 eV across the F–S spacing. If both reduce the smaller offset, it becomes 2.09 eV at the interface, and \(v^2\) divided by the offset rises from 30 to 43 meV. This is an estimate and no longer a bound, because the same field tilts the CaF2 bands by 0.3 eV per nm and brings deeper dielectric levels closer still. Electronic polarization of the outer F, absent from the point-ion model, also makes a surface dipole. A rough unscreened estimate gives a step of about 1.6 eV, so the offsets must come from measurement or a self-consistent calculation.
- **Weak adhesion.** A rough Hamaker constant of \(10^{-19}\) J gives 0.029 J/m² at 0.30 nm. This is only a rough guess and may well be too low: a continuum formula is unreliable at atomic spacing, and adding up the dispersion attraction atom by atom can give several times more.

For a (111) film under a saturated monolayer, the priority is complete trilayers. Both missing and excess fluorine should be avoided, as should step edges that upset the electron count, and damage or moisture that replaces or removes F. If CaF2 is deposited onto the monolayer instead, growth passes through incomplete trilayers, and the argument covers only the finished interface. Sulphur vacancies in the channel bring their own gap levels, which a perfect dielectric does not cure.

The full set of values is in the numerical output below.

## Numbers as computed

```
CaF2 lattice constant (rough input): 0.546 nm
surface lattice constant: 0.3861 nm
trilayer spacing d: 0.3152 nm
surface cell area: 0.1291 nm^2
shortest surface wavevector G: 18.79 1/nm
Madelung energy per CaF2, Ewald: -30.6891 eV
Madelung energy per CaF2, direct: -30.6891 eV
electrostatic energy cut per surface cell: -1.742 eV
same from Ewald slab: -1.742 eV
cut energy / Madelung energy: 5.68 %
cut energy per area: 2.16 J/m^2
outer F electron-level shift: 1.09 eV
outer Ca electron-level shift: -0.323 eV
model Ca level, sp hop: 15.0, 1.5 eV
model pp-sigma, pp-pi, ss hops: 0.4, -0.1, -0.15 eV
bulk block gap beta-alpha: 12 eV
bulk tight-binding gap: 12 eV
slab block gap beta-alpha: 11.83 eV
slab tight-binding gap: 11.95 eV
leftover electrons/cell, ideal: 0
leftover electrons/cell, one F missing: 1
leftover electrons/cell, one F extra: -1
surface cells per area: 7.75e+14 cm^-2
defects if 0.1% of cells fail: 7.75e+11 cm^-2
covalent chain strong, weak hops: 3.0, 1.0 eV
covalent ring gap: 4 eV
cut covalent chain, level from midgap: 7.6e-10 eV
F-to-S plane spacing (rough input): 0.3 nm
F-to-Mo plane spacing (rough input): 0.456 nm
rms ripple at S plane, formula: 41.6 meV
rms ripple at S plane, direct: 41.6 meV
rms ripple at Mo plane, formula: 2.22 meV
rms ripple at Mo plane, direct: 2.22 meV
Mo-plane ripple if 0.05 nm closer: 5.67 meV
orbital overlap, reduced coupling: 0.05, -0.3 eV
filled-filled energy change: 0.0602 eV
filled-half-filled energy change: -0.0389 eV
CaF2, monolayer gaps (rough): 12.0, 2.2 eV
valence, conduction offsets: 6.5, 3.30 eV
offsets after surface shifts: 5.41, 2.98 eV
interface coupling norm v: 0.3 eV
largest edge shift into monolayer gap: 30.2 meV
monolayer gap with edge coupling: 2.153 eV
surviving defect level above valence edge: 1.1 eV
thermal energy at 300 K: 25.9 meV
F vibration quantum (rough): 30 meV
F thermal rms displacement: 0.0084 nm
one displaced F at Mo plane, unscreened: 58 meV
CaF2 static permittivity (rough): 6.8 (relative)
charged F vacancy at Mo plane: 0.81 eV
rigid F-plane relaxation (rough): 0.002 nm
band-alignment step, unscreened: 0.28 eV
gate field in CaF2: 3 MV/cm
upper drop across F-S spacing: 0.61 eV
Hamaker constant (rough): 1e-19 J
dispersion adhesion estimate: 0.029 J/m^2
```
